# Charging a film between blocking contacts: limits and scaling

A film with mobile ions, held between contacts that pass no ions, charges at small voltage like a resistor in series with two capacitors if $\lambda,\lambda_S\ll L$. Its linear time constant is then

$$\tau_0=\frac{\lambda L}{D(1+\delta)},\qquad \delta=\frac{\lambda_S}{\lambda},$$

where $2L$ is the film thickness, $\lambda$ the Debye length, $D$ the ion diffusivity and $\lambda_S$ the thickness of a compact layer at each contact. This page derives $\tau_0$, its corrections and its limits, and evaluates them for a model film of yttria-stabilised zirconia between gold contacts.

## 1. Model and conventions

The film fills $-L<x<L$. Positive ions of charge $ze$ have initial concentration $c_0$ everywhere. Two kinds of compensating charge are treated.

- **Frozen background** ($s=1$): immobile dopants with charge density $-zec_0$. This is the model of the zirconia film, with oxygen vacancies as the mobile ions.
- **Mobile background** ($s=2$): negative ions of charge $-ze$, concentration $c_0$ and the same $D$. This is a comparison model.

Fluxes obey the Nernst–Planck equation with the Einstein relation, ions are dilute, and the permittivity $\epsilon$ is constant. No ion crosses $x=\pm L$. The compact layers hold no charge and have the permittivity of the film. The two contacts are identical, and no diffuse layer exists before $t=0$. Then the potentials $\pm U/2$ are applied to the contacts, outside the compact layers.

Define

$$V_T=\frac{kT}{ze},\qquad \lambda^2=\frac{\epsilon kT}{s\,z^2e^2c_0},\qquad \sigma=\frac{s\,z^2e^2c_0D}{kT}=\frac{\epsilon D}{\lambda^2}.$$

The last equality makes the linear charging law the same for both backgrounds.

## 2. Dimensional analysis

Measure potentials in $V_T$ and concentrations in $c_0$. Then $\epsilon$, $T$, $z$ and $c_0$ enter the equations through $\lambda$ and $V_T$ alone. The remaining quantities $t,L,\lambda,\lambda_S,D,U,V_T$ contain three dimensions (length, time, voltage), which leaves four groups:

$$\theta=\frac{Dt}{\lambda L},\qquad \varepsilon=\frac{\lambda}{L},\qquad \delta=\frac{\lambda_S}{\lambda},\qquad v=\frac{U}{2V_T}.$$

Three times follow from $D$, $\lambda$ and $L$: the dielectric time $\lambda^2/D=\epsilon/\sigma$, the charging time $\lambda L/D$ and the diffusion time $L^2/D$. Each is larger than the one before by $1/\varepsilon$.

## 3. Matching for a thick film

Let $\varepsilon\to0$ at fixed $\theta$, $v$ and $\delta$.

**Bulk.** On the scale $L$, Poisson's equation reduces to neutrality. With a frozen background the ion concentration is therefore $c_0$. With a mobile background the common concentration $c$ obeys $\partial_t c=D\,\partial_x^2c$, so in a time $\lambda L/D$ a disturbance spreads over about $\sqrt{\lambda L}\ll L$. To leading order the bulk is uniform and carries the current density $\sigma$ times the field.

**Diffuse layer.** Use $y=(L-x)/\lambda$. With flux $J$ in units of $Dc_0/\lambda$, ion conservation reads $\varepsilon\,\partial_\theta(n/c_0)=-\partial_yJ$. Since no ions cross the contact, $J=O(\varepsilon)$, and the leading-order concentrations are Boltzmann factors. Integrating the next order across the layer gives the matching condition: the layer charge grows at the rate set by the bulk current.

Let the layers at $x=\pm L$ carry the charges $\mp(\epsilon V_T/\lambda)\,q$ per area. Let $u_+$ and $u_-$ be the magnitudes of the potential drops across them, in units of $V_T$. The compact layers take $\delta q$ each. The bulk receives the rest of the voltage, so

$$\frac{dq}{d\theta}=v-\bar u(q)-\delta q,\qquad \bar u=\tfrac12(u_++u_-).$$

This is the circuit equation. The function $\bar u(q)$ follows from Poisson's equation in the layer.

**Mobile background.** Here $\lambda^2\psi''=\sinh\psi$, where $\psi$ is the potential relative to the bulk. One integration gives $q=2\sinh(u/2)$ at both contacts. With $\zeta=V_Tu$, the circuit equation becomes

$$C(\zeta)\frac{d\zeta}{dt}=\frac{\sigma}{L}\left[\frac U2-\zeta-2\delta V_T\sinh\frac{\zeta}{2V_T}\right],\qquad C=\frac{\epsilon}{\lambda}\cosh\frac{\zeta}{2V_T}.$$

**Frozen background.** Here $\lambda^2\psi''=1-e^{-\psi}$. One integration gives

$$\frac{q^2}{2}=u_++e^{-u_+}-1=e^{u_-}-1-u_-.$$

The positive contact repels the ions and the negative contact attracts them, so the two drops differ at equal $q$.

For small $q$ both backgrounds give $\bar u=q$. The circuit equation then has the solution

$$q=\frac{v}{1+\delta}\left(1-e^{-t/\tau_0}\right),$$

which is the stated result. For $\varepsilon\ll\theta\ll1$ it reduces to $q\simeq v\theta\,[1-(1+\delta)\theta/2]$: the charge first grows linearly in time, and the voltage across the layers then reduces the current.

## 4. Linear regime at any thickness

For $|\psi|\ll1$ the thick-film assumption can be dropped. The charge density obeys, for both backgrounds,

$$\partial_t\rho=D\left(\partial_x^2\rho-\rho/\lambda^2\right).$$

The applied step excites modes odd in $x$, of the form $\rho\propto\sinh(kx)\,e^{-t/\tau}$ with

$$\frac1\tau=D\left(\frac1{\lambda^2}-k^2\right).$$

The potential of such a mode is a multiple of $\sinh(kx)$ plus a term linear in $x$. The linear term follows from zero ion flux, $\partial_x\phi=-(\lambda^2/\epsilon)\,\partial_x\rho$ at $x=L$. A decaying mode adds nothing to the fixed contact potential, so $\phi+\lambda_S\,\partial_x\phi=0$ there. With $X=kL$ this gives

$$\frac{X-\tanh X}{X^3}=g,\qquad g=\frac{\lambda^2(L+\lambda_S)}{L^3}.$$

The left side equals $\sum_{n\ge1}2/[a_n^2(X^2+a_n^2)]$ with $a_n=(n-\tfrac12)\pi$. If $X^2$ had an imaginary part, every term would have an imaginary part of the opposite sign, so real $g$ requires real $X^2$. For $X^2>-\pi^2/4$ the sum falls steadily from infinity to zero. There is thus one root in this range, and it is the slowest mode. The sum equals $1/3$ at $X=0$, which separates two regimes.

**Thick film, $g<1/3$.** Here $k$ is real and $\tau>\lambda^2/D$. For $\varepsilon\to0$ at fixed $\delta$, $\tanh X$ may be replaced by 1. With $p=\lambda^2/(D\tau)$ the root condition becomes

$$p=\varepsilon\left[(1-p)^{-1/2}+\delta(1-p)\right].$$

Inserting $p\simeq\varepsilon(1+\delta)$ on the right gives

$$\tau=\tau_0\left[1+\varepsilon\left(\delta-\tfrac12\right)+O(\varepsilon^2)\right].$$

The correction shortens the time for $\delta<1/2$ and lengthens it for $\delta>1/2$.

**Thick compact layer.** For $\varepsilon\to0$ at fixed $r=\lambda_S/L$, the same condition gives

$$\frac1\tau=\frac{D}{\lambda^2}\left[\frac{r}{1+r}+\frac{\varepsilon}{\sqrt{1+r}}+O(\varepsilon^2)\right].$$

For $r\gg1$ the time tends to the dielectric time $\lambda^2/D$ and no longer depends on $L$.

**Thin film, $g>1/3$.** Here $k$ is imaginary. Write $X=iY$, so that $\tan Y=Y+gY^3$. For $g\to\infty$ the root tends to $Y=\pi/2$, with the correction $Y\simeq\pi/2-8/(\pi^3g)$. For $\varepsilon\to\infty$ at fixed $r$ this yields

$$\frac1\tau\simeq\frac{\pi^2D}{4L^2}+\frac{D}{\lambda^2}\left[1-\frac{8L}{\pi^2(L+\lambda_S)}\right].$$

The first term is diffusion across the film, and the second is the leading effect of the ions' own field.

## 5. Dependence on voltage

Return to $\varepsilon\to0$. Close to the final state $q_\infty$, where $\bar u(q_\infty)+\delta q_\infty=v$, the remaining charge decays exponentially with the time constant

$$\tau_{\rm end}=\frac{\lambda L}{D}\,\frac{1}{\bar u'(q_\infty)+\delta}.$$

**Small voltage.** Expanding the layer relations gives

$$\bar u=q+\frac{q^3}{36}+\dots\ \text{(frozen)},\qquad \bar u=q-\frac{q^3}{24}+\dots\ \text{(mobile)}.$$

With $q_\infty\simeq v/(1+\delta)$ the time constants are

$$\frac{\tau_{\rm end}}{\tau_0}\simeq1-\frac{v^2}{12(1+\delta)^3}\ \text{(frozen)},\qquad \frac{\tau_{\rm end}}{\tau_0}\simeq1+\frac{v^2}{8(1+\delta)^3}\ \text{(mobile)}.$$

The background thus decides the sign of the first nonlinear correction.

**Large voltage, frozen background.** The positive contact is depleted of ions over a width $\lambda q$. There $u_+\simeq1+q^2/2$, while at the other contact $u_-\simeq\ln(q^2/2)$. Hence

$$\bar u\simeq\frac{q^2}{4}+\frac12+\frac12\ln\frac{q^2}{2}.$$

The first term alone gives $q_\infty\simeq2(\sqrt{v+\delta^2}-\delta)$ and

$$\tau_{\rm end}\simeq\frac{\lambda L}{D\sqrt{v+\delta^2}}.$$

The constant and the logarithm are the leading correction: they lower $q_\infty$ at given $v$. The large-voltage law for $\tau_{\rm end}$ equals $\tau_0$ at $v=1+2\delta$.

**Large voltage, mobile background.** Now $\bar u'=1/\cosh(u/2)$, so

$$\tau_{\rm end}=\frac{\lambda L}{D}\,\frac{1}{\delta+1/\cosh(u/2)}.$$

For $\delta\cosh(u/2)\ll1$ and $u\gg1$, the time grows as $e^{u/2}/2$. For $\delta\cosh(u/2)\gg1$ the compact layers limit the capacitance, and the time approaches $\lambda^2L/(D\lambda_S)$. If $\delta<1$, the two terms are equal at $\cosh(u/2)=1/\delta$.

## 6. Where the uniform bulk ends

### Mobile background: salt is removed

Each diffuse layer takes up neutral salt as well as charge. The number of ion pairs removed from the bulk per contact area is

$$\Gamma=c_0\int(\cosh\psi-1)\,dx=4\lambda c_0\sinh^2\frac u4.$$

Two measures of depletion follow. Averaged over the half-film, the relative loss is

$$A=\frac{\Gamma}{c_0L}=4\varepsilon\sinh^2\frac u4.$$

Next to the contact the loss is concentrated in the diffusion zone. For uptake spread evenly over a time $t_0\ll L^2/D$, half-space diffusion gives a local loss $2\Gamma/\sqrt{\pi Dt_0}$. With $t_0=\lambda L/D$ the relative value is

$$B=8\sqrt{\frac{\varepsilon}{\pi}}\,\sinh^2\frac u4=\frac{2A}{\sqrt{\pi\varepsilon}}.$$

For $\varepsilon<4/\pi$, $B$ exceeds $A$. If the uptake takes about $\lambda L/D$, the uniform-bulk circuit therefore requires $B\ll1$; the condition $A\ll1$ alone does not suffice. For such uptake and small $B$ the circuit elements shift as follows:

- the bulk resistance rises by the relative amount $A$, because it is the integral of $1/c$;
- the layer charge at fixed $u$ falls by the relative amount $B/2$, because it scales as $\sqrt c$ at the layer's edge.

When $A$ approaches 1, the bulk itself runs short of salt. Concentration differences left after charging are even in $x$, and the slowest such mode, $\cos(\pi x/L)$, decays in $L^2/(\pi^2D)$.

### Frozen background: no salt diffusion

Neutrality fixes the ion concentration at $c_0$ throughout the bulk, so no slow salt stage follows. Two other limits apply.

1. The depleted width $\lambda q$ must stay below $2L$. In the large-voltage law, equality is reached at $v=(L^2+2\lambda_SL)/\lambda^2$.
2. The ions at the negative contact have concentration $c_0e^{u_-}\simeq c_0q^2/2$. This must stay far below the site density $N$ for the ions to remain dilute. The two are equal at $q=\sqrt{2N/c_0}$.

## 7. Numbers for the zirconia film

The conditions are a temperature of 600 K, a half-thickness $L$ of 100 nm and a voltage step $U$ of 1 V. The model parameters are assumed: charge number 2, relative permittivity 27, mobile vacancy concentration 10¹⁹ cm⁻³, diffusivity 10⁻¹⁰ cm²/s, compact-layer thickness 0.3 nm and site density 5 × 10²² cm⁻³. The results belong to this model film.

| Quantity | Value |
|---|---|
| $V_T$ | 25.9 mV |
| $\lambda$ | 1.39 nm |
| $\varepsilon$ | 0.0139 |
| $\delta$ | 0.216 |
| dielectric time $\lambda^2/D$ | 0.193 ms |
| $\tau_0$ | 11.42 ms |
| $\tau_0$ with the first correction in $\varepsilon$ | 11.38 ms |
| $\tau$ from the root condition of section 4 | 11.37 ms |
| diffusion time $L^2/D$ | 1000 ms |

Since $\delta<1/2$, the thickness correction shortens the linear time, here by 0.39 percent.

**Effect of the voltage step.** The reduced voltage is $v=$ 19.3, beyond the crossover $v=1+2\delta$, which lies at $U=$ 74.0 mV. Solving the layer relations gives $q_\infty=$ 7.84 and a depleted width $\lambda q_\infty$ of 10.9 nm. The final approach has $\tau_{\rm end}=$ 3.27 ms, while the large-voltage law gives 3.15 ms. Both lie below $\tau_0$: in this film a large step ends faster than a small one.

**Crossovers in the film parameters**, each with the other parameters held fixed:

- Thick and thin films meet at $g=1/3$, or $L=$ 2.54 nm.
- Diffuse and compact layers have equal linear capacitance at $\lambda=\lambda_S$, or $c_0=$ 2.14 × 10²⁰ cm⁻³. Below this concentration $\tau_0$ tends to $\lambda L/D\propto c_0^{-1/2}$. Above it, while $\lambda_S\ll L$, it tends to $\lambda^2L/(D\lambda_S)\propto c_0^{-1}$.
- In the large-voltage law, the site density is reached at $U=$ 130 V and full depletion at 270 V.  At the chosen step the vacancy concentration at the negative contact is 3.53 × 10²⁰ cm⁻³.

**Comparison with a mobile background.** Take the same $V_T$, $\varepsilon$ and $\delta$. Then $B=1$ at $u=$ 4.48, which is the final state for $U=$ 0.336 V, and $A=1$ at $u=$ 8.61, for $U=$ 1.27 V. At the chosen step the final state of the uniform-bulk circuit has $A=$ 0.71, which is not small, so the comparison film would need the salt-diffusion equation. The frozen-background film does not.

## 8. Summary of scaling

| Regime | Time constant |
|---|---|
| $\varepsilon\ll1$, $v\ll1$, $\delta\ll1$ | $\lambda L/D$ |
| $\varepsilon\ll1$, $v\ll1$, $\lambda\ll\lambda_S\ll L$ | $\lambda^2L/(D\lambda_S)$ |
| $\varepsilon\ll1$, $v\ll1$, $\lambda_S\gg L$ | $\lambda^2/D$ |
| $\varepsilon\gg1$, $v\ll1$ | $4L^2/(\pi^2D)$ |
| $\varepsilon\ll1$, $\lambda_S\ll L$, frozen background, $v\gg1+2\delta$, $\lambda q\ll L$, dilute ions | $\lambda L/(D\sqrt{v+\delta^2})$ |
| $\varepsilon\ll1$, $\lambda_S\ll L$, mobile background, $B\ll1$ | $(\lambda L/D)/[\delta+1/\cosh(u/2)]$ |
| mobile background, salt redistribution after charging | $L^2/(\pi^2D)$ |